# Voltage exponent of a grain boundary with fixed charge

**Setting.** Two identical n-type GaAs grains meet at a plane boundary that carries a fixed negative charge of $n_s$ electrons per unit area. Each grain has a uniform density $N$ of ionized donors. A double Schottky barrier results. Its zero-bias band bending, measured from the conduction-band edge in the grain interior to the top, is $\phi_0=0.80$ eV.

A voltage $V>0$ is applied across the boundary. Grain 1 is the negative side and emits electrons; grain 2 collects them. Barriers are written in volts, so a barrier $\phi$ is an energy $e\phi$, and $v_t=kT/e$. Current and field symbols denote magnitudes.

Data: $T=300$ K, $v_t=25.85$ mV, $N=10^{16}$ cm$^{-3}$. Rough typical material values: relative permittivity 12.9, effective mass $m=0.067\,m_0$, gap 1.42 eV, mobility 5000 cm$^2$/Vs. The grains are 10 µm thick.

## (a) The barrier under bias

**Question.** Using the depletion approximation, find the barrier $\phi(V)$ seen by electrons in grain 1, and its range of validity.

**Answer.** In the depletion approximation each grain contains no free electrons within a width $w_1$ or $w_2$ of the boundary and is neutral beyond it. Overall neutrality requires

$$N(w_1+w_2)=n_s .$$

Let $u$ be the height of the band edge above its interior value and $s$ the distance from the depletion edge towards the boundary. Poisson's equation is $u''=eN/\varepsilon$, with $u=u'=0$ at $s=0$. Two integrations give $u=eNs^2/(2\varepsilon)$. The band edge of grain 2 lies lower by $V$, so the same top is higher as seen from there:

$$\phi=\frac{eN}{2\varepsilon}w_1^2,\qquad \phi+V=\frac{eN}{2\varepsilon}w_2^2 .$$

Subtracting and using neutrality,

$$V=\frac{eN}{2\varepsilon}(w_2-w_1)(w_2+w_1)=\frac{e n_s}{2\varepsilon}(w_2-w_1).$$

Thus $w_2-w_1=2\varepsilon V/(en_s)$, while $w_2+w_1=n_s/N$. Half the difference of these equations is

$$w_1=\frac{n_s}{2N}-\frac{\varepsilon V}{e n_s}
=\frac{n_s}{2N}\left(1-\frac{2\varepsilon N V}{e n_s^2}\right).$$

At $V=0$ both widths equal $w_0=n_s/(2N)$, so

$$\phi_0=\frac{eN}{2\varepsilon}\,\frac{n_s^2}{4N^2}=\frac{e n_s^2}{8\varepsilon N}.$$

Hence $2\varepsilon N/(en_s^2)=1/(4\phi_0)$, and

$$w_1=w_0\left(1-\frac{V}{4\phi_0}\right),\qquad
\boxed{\phi(V)=\phi_0\left(1-\frac{V}{4\phi_0}\right)^2}.$$

The formula describes a barrier for $0\le V<4\phi_0$. The depletion approximation also needs $\phi\gg v_t$, so it fails before the upper end is reached.

The slope has a simple meaning:

$$-\frac{d\phi}{dV}=\frac12\left(1-\frac{V}{4\phi_0}\right)=\frac{w_1}{w_1+w_2}.$$

The emitting grain's share of the depletion layer sets how much of a small voltage increase lowers the barrier. That share starts at one half and shrinks, because the fixed total width moves into the collecting grain.

## (b) The emitted current

**Question.** Derive the forward thermionic current density. State the assumption about collisions.

**Answer.** Assume that collisions keep the electrons of grain 1 in equilibrium up to the barrier, but that an electron crosses the top region, where the potential falls by $v_t$, without being scattered back. For a nondegenerate grain the equilibrium density at the top is $Ne^{-\phi/v_t}$. Only the half of the Maxwell distribution with velocity towards grain 2 contributes:

$$J=eNe^{-\phi/v_t}\sqrt{\frac{m}{2\pi kT}}\int_0^\infty v\,e^{-mv^2/2kT}\,dv .$$

The integral equals $kT/m$, so

$$J=eN\sqrt{\frac{kT}{2\pi m}}\;e^{-\phi(V)/v_t}.$$

Let $\zeta$ be the depth of the Fermi level below the interior band edge. Then $N=2(2\pi mkT/h^2)^{3/2}e^{-\zeta/v_t}$, and substitution gives the Richardson form

$$J=A^*T^2e^{-(\phi+\zeta)/v_t},\qquad A^*=\frac{4\pi e m k^2}{h^3}.$$

The prefactor does not depend on $V$ in either form.

## (c) The exponent and its maximum

**Question.** Find $\alpha=d\ln I/d\ln V$ for forward emission. Locate its maximum and evaluate it.

**Answer.** At fixed area, $\ln I$ equals a constant minus $\phi/v_t$. Since $d\ln V=dV/V$,

$$\alpha=-\frac{V}{v_t}\frac{d\phi}{dV}
=\frac{V}{2v_t}\left(1-\frac{V}{4\phi_0}\right).$$

Set $y=V/(2\phi_0)$. Then

$$\alpha=\frac{\phi_0}{v_t}\,y\left(1-\frac y2\right)
=\frac{\phi_0}{2v_t}(2y-y^2)
=\frac{\phi_0}{2v_t}\left[1-(y-1)^2\right].$$

The square is never negative and vanishes at $y=1$, so there is a single maximum:

$$\boxed{\alpha_{\max}=\frac{\phi_0}{2v_t}\quad\text{at}\quad V=2\phi_0}.$$

For the given boundary,

$$\alpha_{\max}=\frac{0.80}{2\times0.02585}=15.5,\qquad V=1.60\ \text{V}.$$

Two factors compete: the explicit $V$ grows, while the emitting grain's share of the depletion layer falls. At the maximum the share is $1/4$ and the barrier is $\phi_0/4=0.20$ eV, still nearly $8kT$.

The donor density and permittivity have dropped out because $\phi_0$ is prescribed. If $n_s$ were prescribed instead, they would enter through $\phi_0=en_s^2/(8\varepsilon N)$.

The reference level matters. If 0.80 eV were measured from the Fermi level, the band bending would be $0.80-\zeta$. With $\zeta=0.0975$ eV, the peak would be 13.6 at 1.40 V.

## (d) Numbers for the boundary

**Question.** Find the sheet charge and the current at the maximum. How well does a power law describe a 10 % voltage rise from there?

**Answer.** With $\varepsilon=1.142\times10^{-12}$ F/cm,

$$n_s=\sqrt{\frac{8\varepsilon N\phi_0}{e}}=6.75\times10^{11}\ \text{cm}^{-2},\qquad
w_0=\frac{n_s}{2N}=338\ \text{nm}.$$

At 1.60 V the widths are $w_1=169$ nm and $w_2=507$ nm. With $A^*=8.05$ A/(cm$^2$K$^2$),

$$J=8.05\times300^2\,
\exp\left(-\frac{0.200+0.0975}{0.02585}\right)
=7.3\ \text{A/cm}^2 .$$

Other voltages give:

| $V$ (V) | $\phi$ (eV) | $J$ (A/cm$^2$) | $\alpha$ |
|---|---|---|---|
| 0.8 | 0.450 | $4.6\times10^{-4}$ | 11.6 |
| 1.2 | 0.313 | $9.4\times10^{-2}$ | 14.5 |
| 1.6 | 0.200 | 7.3 | 15.5 |
| 2.0 | 0.113 | $2.1\times10^{2}$ | 14.5 |

The exponents are symmetric about 1.6 V, as the square in (c) requires. The last row has a barrier of little more than $4kT$ and is less reliable.

From 1.60 to 1.76 V the barrier falls from 0.200 to 0.162 eV, and the current rises by a factor 4.35. A power law with the peak exponent predicts $1.1^{15.47}=4.37$. It overestimates slightly because $\alpha$ lies below its maximum over the rest of the interval.

## (e) Small voltages and several boundaries

**Question.** Forward emission alone gives $\alpha\to0$ as $V\to0$. Restore the ohmic limit. Then find the effect of equal boundaries in series and of the grain resistance.

**Answer.** Electrons from grain 2 face the barrier $\phi+V$. Their current is therefore $e^{-V/v_t}$ times the forward current, and

$$J_{\rm net}=J\left(1-e^{-V/v_t}\right).$$

The logarithmic derivative of the new factor is

$$\frac{(V/v_t)e^{-V/v_t}}{1-e^{-V/v_t}}
=\frac{V/v_t}{e^{V/v_t}-1}.$$

It tends to 1 as $V\to0$, which is Ohm's law. At 0.01 V the total exponent is 1.01. Generation and recombination in the depletion layers are omitted here. For a rough lifetime of 1 ns they add about a fifth to the current at 0.01 V and a tenth at 0.1 V, and they are negligible from 0.4 V upward. At 1.60 V the added term is about $10^{-25}$, so forward emission suffices at the peak.

For $M$ identical boundaries in series, the total voltage is $MV$. Since $d\ln(MV)=d\ln V$, the exponent is unchanged, and the peak occurs at 1.6 V per boundary.

Now add a grain resistance $R$ per boundary. The voltage per period is $V+IR$. Because $dV/d\ln I=V/\alpha$,

$$\frac{1}{\alpha_{\rm tot}}=\frac{d\ln(V+IR)}{d\ln I}
=\frac{V/\alpha+IR}{V+IR}.$$

At the peak $IR=0.91$ mV, while $V/\alpha=103$ mV. The exponent falls only to about 15.3. At 2.0 V the current is about 30 times larger, so $IR\approx27$ mV against $V/\alpha\approx138$ mV, and the exponent falls from 14.5 to about 12.3. The small quantity needed is $IR$ relative to $V/\alpha$, a stricter condition than $IR\ll V$.

## (f) Free electrons at the depletion edges

**Question.** Replace the sharp depletion edges by Boltzmann electron distributions, with a separate Fermi level in each grain. Keep the zero-bias bending at 0.80 eV. How does the maximum move?

**Answer.** With electron density $Ne^{-u/v_t}$, Poisson's equation becomes

$$u''=\frac{eN}{\varepsilon}\left(1-e^{-u/v_t}\right).$$

Multiply by $u'$ and integrate from the interior, where $u=u'=0$:

$$\frac{(u')^2}{2}=\frac{eN}{\varepsilon}
\left[u-v_t\left(1-e^{-u/v_t}\right)\right].$$

At the boundary $u=\phi$ on the emitting side and $u=\phi+V$ on the other. For bendings of several $v_t$, the exponential can be dropped. By Gauss's law the two field magnitudes add to $en_s/\varepsilon$. Comparing this fixed sum with its zero-bias value gives

$$\sqrt{\phi-v_t}+\sqrt{\phi+V-v_t}=2\sqrt{\phi_0-v_t}.$$

In the depletion approximation the field is proportional to the width, and the corresponding relation is $\sqrt{\phi}+\sqrt{\phi+V}=2\sqrt{\phi_0}$. The new relation has the same form with $\phi$ and $\phi_0$ both reduced by $v_t$. Therefore

$$\phi=v_t+(\phi_0-v_t)\left[1-\frac{V}{4(\phi_0-v_t)}\right]^2,$$

and the calculation in (c) gives

$$\alpha_{\max}=\frac{\phi_0-v_t}{2v_t}
=\frac{\phi_0}{2v_t}-\frac12,
\qquad V=2(\phi_0-v_t).$$

The values are 14.97 and 1.548 V. A finite-difference solution that retains the exponentials gives 14.97 at 1.551 V, with the peak located by a quadratic fit that is good to about 1 mV. Solving the integrated equation above with the exponentials kept gives 14.98 at 1.550 V. The free electrons thus lower the peak exponent of the depletion model by 0.5 and move the peak about 50 mV down in voltage.

## (g) Boundary charge that is not fixed

**Question.** Let the boundary also have $D$ empty states per unit area and energy, which fill up to the Fermi level of grain 1 as the barrier falls. Find the new barrier relation in the depletion approximation and discuss $D=10^{11}$ and $10^{12}$ cm$^{-2}$eV$^{-1}$.

**Answer.** Lowering the barrier by $\phi_0-\phi$ brings an equal energy range of states below the emitting grain's Fermi level. With a sharp filling edge, the sheet density becomes $n_s+D(\phi_0-\phi)$, where $D$ is expressed per volt. The total depletion width grows in proportion:

$$\sqrt{\phi}+\sqrt{\phi+V}
=2\sqrt{\phi_0}\left[1+\frac{D(\phi_0-\phi)}{n_s}\right].$$

Put $q=2\sqrt{\phi_0}\,D/n_s$ and differentiate with respect to $V$:

$$\frac{\phi'}{2\sqrt\phi}+\frac{1+\phi'}{2\sqrt{\phi+V}}=-q\phi'.$$

Multiplication by $2\sqrt\phi\sqrt{\phi+V}$ and collection of the terms in $\phi'$ give

$$-\phi'=\frac{\sqrt\phi}
{\sqrt\phi+\sqrt{\phi+V}+2q\sqrt\phi\sqrt{\phi+V}}.$$

At given $\phi$ and $V$, the term in $q$ reduces the slope: added charge opposes the lowering of the barrier. At given $V$, however, $\phi$ itself is also larger, so the peak must be found numerically.

For $D=10^{11}$ cm$^{-2}$eV$^{-1}$ the peak is 15.4 at 2.11 V, where $\phi=0.188$ eV. The added charge there is $10^{11}\times0.612=6.1\times10^{10}$ cm$^{-2}$, or 9 % of $n_s$. This small change hardly affects the height of the peak but moves it by half a volt.

For $D=10^{12}$ cm$^{-2}$eV$^{-1}$ the exponent at 1.60 V is only 5.7. This is a value at one voltage and not a maximum. The maximum of this relation is 14.6 at 10.4 V, where $\phi=0.119$ eV and the sheet charge has doubled. The barrier formula of (a) and the peak voltage of (c) therefore require $D(\phi_0-\phi)\ll n_s$, and even a 9 % charge increase shifts the peak by a third. The peak height is far less sensitive: in these two cases it falls only from 15.5 to 15.4 and 14.6.

## (h) Transport and material limits

**Question.** Estimate the effects of tunnelling and of diffusion-limited transport. Then judge the model for a real boundary.

**Answer.** *Tunnelling.* Let $\delta$ be the depth below the barrier top in volts. Take transmission 1 above the top and the WKB value $e^{-S(\delta)}$ below it. The emitted flux per unit energy carries a Boltzmann factor, so relative to thermionic emission the current is multiplied by

$$G=1+\frac1{v_t}\int_0^\phi e^{\delta/v_t-S(\delta)}\,d\delta ,$$

where $S=(2/\hbar)\int\sqrt{2me(U-U_E)}\,dx$ runs through both sides of the barrier between the turning points, $U$ is the barrier profile and $U_E$ the electron's energy in volts. At 1.60 V this estimate gives $G=1.46$. It is somewhat high, because electrons with energies near the sharp top are partly reflected: the exact one-band transmission through the same profile is 0.72 at the top and gives $G=1.32$. The exponent changes only through the variation of $G$ with $V$: the peak becomes 15.3 at 1.58 V.

*Diffusion.* If scattering near the top controls the current, let $F$ be the Fermi level in volts, running from 0 in grain 1 to $-V$ in grain 2. With $n=Ne^{(F-U)/v_t}$ and $J=-e\mu n\,dF/dx$,

$$Je^{U/v_t}=-e\mu Nv_t\frac{d}{dx}e^{F/v_t},$$

$$J=\frac{e\mu Nv_t(1-e^{-V/v_t})}{\int e^{U/v_t}\,dx}.$$

The integral is dominated by the top. With a linear potential on each side it is proportional to $e^{\phi/v_t}(1/w_1+1/w_2)$, since each field is proportional to its width. The new prefactor is therefore proportional to $w_1w_2/(w_1+w_2)$, hence to $1-r^2$ with $r=V/(4\phi_0)$. It changes the exponent by $-2r^2/(1-r^2)=-2/3$ at $r=1/2$, giving 14.8. The full integral at constant mobility gives 14.6.

The field on the emitting side is $2\phi/w_1$, so the potential falls by $v_t$ within $v_tw_1/(2\phi)=11$ nm. The mean free path estimated from the low-field mobility is 79 nm, which favours emission. With these data the diffusion formula gives about 8 times the emission current, so emission is the limiting step. Adding the two as resistances in series gives an exponent of 15.4 at 1.60 V. The values 14.8 and 14.6 describe a material of much lower mobility. A constant low-field mobility is in any case only a rough guide at the fields of 24 and 71 kV/cm beside the top, far above the few kV/cm at which the drift velocity of GaAs peaks.

*High field.* The largest field at 1.60 V is $2(\phi+V)/w_2=0.071$ MV/cm, below a rough breakdown field of 0.4 MV/cm. The collecting-side drop of 1.80 eV does exceed the gap. That is necessary for impact ionization but not sufficient, because momentum conservation raises the threshold above the gap; the process cannot be excluded on energy grounds alone. An electron must travel 274 nm to gain the gap energy. With a rough hot-electron free path of 10 nm, the chance of doing so without a collision is $e^{-27.4}\approx10^{-12}$. This is not an upper bound on impact ionization: electrons that scatter and still gain enough energy are omitted, and they can be far more numerous.

*Temperature.* At 400 K with the same $\phi_0$, the peak exponent is 11.6. In a stack with one grain thickness per boundary, self-heating at the 300 K peak is $JV$ divided by that thickness and a rough heat capacity of 1.8 J/(cm$^3$K), or 6.5 K/ms without heat loss. For just two grains sharing one boundary, the average rate is half as large. A measurement at fixed temperature therefore needs either good heat removal or short pulses.

*Real boundaries.* A donor density of $10^{16}$ cm$^{-3}$ is ordinary for GaAs. The assumed bending puts the boundary Fermi level $0.80+0.0975=0.90$ eV below the conduction band, somewhat deeper than midgap at 0.71 eV, so the filled states that hold the charge must lie in the lower half of the gap. Real boundaries have states spread in energy, which breaks the fixed-charge assumption; the cases in (g) move the peak from 1.6 V to 2.1 V or to about 10 V, with little change in its height. Commercial varistors are mostly zinc-oxide ceramics, with roughly 3 V per boundary and exponents of several tens. Fixed-charge emission with a 0.80 eV barrier at 300 K does not reach such exponents. Their steep region is commonly attributed to holes that reduce the boundary charge, a feedback absent here.

The numerical output below lists most of the values used in these answers.

## Computed results

```
Temperature: 300 K; kT = 25.85 meV
Zero-bias band bending: 0.80 eV
GaAs inputs (rough): eps_r 12.9, m*/m0 0.067, gap 1.42 eV
Donor density: 1.0e+16 cm^-3
Mobility (rough): 5000 cm2/Vs
Boundary sheet density ns: 6.755e+11 cm^-2
Zero-bias width per side: 337.7 nm
Fermi level below band edge, zeta: 0.0975 eV
Richardson constant: 8.052 A/(cm2 K2)
V (V) | barrier (eV) | J (A/cm2) | alpha
0.4 | 0.6125 | 8.549e-07 | 6.77
0.8 | 0.4500 | 4.590e-04 | 11.60
1.2 | 0.3125 | 9.369e-02 | 14.51
1.6 | 0.2000 | 7.271e+00 | 15.47
2.0 | 0.1125 | 2.145e+02 | 14.51
2.4 | 0.0500 | 2.407e+03 | 11.60
Peak from numerical search: alpha 15.473 at 1.600 V
Peak from formula: alpha 15.473 at 1.600 V
Barrier vanishes in the model at: 3.20 V
Current ratio for 1.60 to 1.76 V: 4.349
Power-law estimate 1.1^alpha_max: 4.370
Net-current alpha at 0.01 V: 1.012
Backward term in alpha at 1.6 V: 8.2e-26
Poisson-Boltzmann barrier at 1.6 V: 0.2067 eV
Poisson-Boltzmann peak: alpha 14.97 at 1.551 V
kT-corrected formula: 14.97 at 1.548 V
Widths at 1.6 V: emitting 168.9, collecting 506.6 nm
Tunnelling energy E00: 2.00 meV
WKB current gain at 1.6 V: 1.459
Peak with tunnelling: alpha 15.29 at 1.579 V
Diffusion-limited alpha at 1.6 V: 14.62
Mean free path: 79 nm; kT layer: 10.9 nm
Peak, 1e11 states/(cm2 eV): alpha 15.42 at 2.112 V
Barrier at that peak: 0.188 eV
Alpha at 1.6 V, 1e12 states/(cm2 eV): 5.74
Degeneracy ratio N/Nc: 0.0230
Peak field at 1.6 V: 0.0711 MV/cm
Breakdown field (rough input): 0.4 MV/cm
Band-to-band tunnelling exponent: 421
Collecting-side drop at 1.6 V: 1.80 eV
Distance to gain the gap energy: 274 nm
Hot-electron free path (rough input): 10 nm
Collision-free chance over it: 1.3e-12
Drop in a 10 um grain at 1.6 V: 0.91 mV
Heat capacity (rough input): 1.8 J/(cm3 K)
Adiabatic heating at 1.6 V: 6.46 K/ms
Peak alpha at 400 K, same phi0: 11.60
If 0.8 eV is from Fermi level: alpha 13.59 at 1.405 V
```
